# The Madelung constant of a neutralized cubic cell and periodic Hartree-Fock: verification in Python

```python
"""
Result under test (Hartree atomic units): a unit point charge in a simple
cubic cell of edge L with a uniform neutralizing background and zero mean
potential feels, from images and background, the potential
    xi = -2.837297 / L.
Restoring the omitted G = 0 exchange term as -xi in periodic Hartree-Fock
shifts occupied orbital energies by xi and leaves virtual ones unchanged.

Symbols: eta = Ewald splitting parameter, R = lattice vector,
G = reciprocal lattice vector, V = L**3, P = occupied-orbital projector,
zeta = exponent of a normalized 1s orbital.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import dblquad, quad
from scipy.linalg import eigh
from scipy.special import erf, erfc

HARTREE_EV = physical_constants["Hartree energy in eV"][0]


def nonzero_squares(nmax):
    """Squared lengths of all nonzero integer vectors in a cube."""
    n = np.arange(-nmax, nmax + 1)
    squares = (n[:, None, None]**2 + n[None, :, None]**2
               + n[None, None, :]**2).ravel()
    return squares[squares > 0]


def ewald_xi(L, eta, nmax=8):
    n2 = nonzero_squares(nmax)
    R = L * np.sqrt(n2)
    G2 = (2 * np.pi / L)**2 * n2
    real_sum = np.sum(erfc(eta * R) / R)
    recip_sum = 4 * np.pi / L**3 * np.sum(np.exp(-G2 / (4 * eta**2)) / G2)
    return (real_sum + recip_sum - 2 * eta / np.sqrt(np.pi)
            - np.pi / (eta**2 * L**3))


# Ingredients of the splitting, checked by quadrature and a small-r limit.
eta_test, G_test = 1.3, 2.1
short_average = quad(lambda r: 4 * np.pi * r * erfc(eta_test * r), 0, 12)[0]
assert abs(short_average - np.pi / eta_test**2) < 1e-8
short_transform = quad(lambda r: 4 * np.pi * np.sin(G_test * r) / G_test
                       * erfc(eta_test * r), 0, 12)[0]
short_formula = 4 * np.pi / G_test**2 * (
    1 - np.exp(-G_test**2 / (4 * eta_test**2)))
assert abs(short_transform - short_formula) < 1e-8
small_r = 1e-4
assert abs(erf(eta_test * small_r) / small_r
           - 2 * eta_test / np.sqrt(np.pi)) < 1e-7

# Independence of eta and the inverse-length scaling.
xi_unit = ewald_xi(1.0, np.sqrt(np.pi))
print("Ewald sum, L*xi for several eta*L (dimensionless):")
for eta in (1.2, np.sqrt(np.pi), 3.0):
    value = ewald_xi(1.0, eta)
    print(f"  eta*L = {eta:.6f}   L*xi = {value:.9f}")
    assert abs(value - xi_unit) < 1e-11
assert abs(10 * ewald_xi(10.0, 0.2) - xi_unit) < 1e-11
assert abs(xi_unit + 2.837297) < 1e-6

# Shell table for the symmetric choice eta = sqrt(pi)/L.
print("Shells at eta*L = sqrt(pi); constants add to -3 (dimensionless):")
print("  n^2 count  erfc term/vector  Gauss term/vector  running L*xi")
all_squares = nonzero_squares(3)
running = -3.0
for n2 in (1, 2, 3, 4, 5, 6):
    count = np.count_nonzero(all_squares == n2)
    real_term = erfc(np.sqrt(np.pi * n2)) / np.sqrt(n2)
    gauss_term = np.exp(-np.pi * n2) / (np.pi * n2)
    running += count * (real_term + gauss_term)
    print(f"  {n2:3d} {count:5d}  {real_term:.9f}       "
          f"{gauss_term:.9f}        {running:.7f}")
assert abs(running - xi_unit) < 1e-7

# Direct sum over neutral cubes, with no Ewald splitting.
# Divergence theorem: the cube integral of 1/r becomes a smooth face integral.
face = dblquad(lambda y, x: 1 / np.sqrt(x*x + y*y + 0.25),
               -0.5, 0.5, -0.5, 0.5, epsabs=1e-12, epsrel=1e-12)[0]
cube_integral = 1.5 * face


def neutral_cube_sum(N):
    return (np.sum(1 / np.sqrt(nonzero_squares(N)))
            - (2 * N + 1)**2 * cube_integral)


sum_20, sum_40 = neutral_cube_sum(20), neutral_cube_sum(40)
# The leading truncation error falls as the inverse square of the block edge.
extrapolated = (81**2 * sum_40 - 41**2 * sum_20) / (81**2 - 41**2)
mean_potential = 2 * np.pi / 3 * (3 / 12)
direct_xi = extrapolated - mean_potential
print("Direct sum over neutral cubes, L = 1 (dimensionless):")
print(f"  integral of 1/r over unit cube = {cube_integral:.8f}")
print(f"  3x3x3 block sum                = {neutral_cube_sum(1):.7f}")
print(f"  41x41x41 block sum             = {sum_20:.7f}")
print(f"  81x81x81 block sum             = {sum_40:.7f}")
print(f"  extrapolated sum               = {extrapolated:.7f}")
print(f"  mean potential to subtract     = {mean_potential:.7f}")
print(f"  resulting L*xi                 = {direct_xi:.7f}")
assert abs(direct_xi - xi_unit) < 1e-6

xi_10 = xi_unit / 10
print(f"L = 10 bohr: xi = {xi_10:.7f} hartree = "
      f"{xi_10 * HARTREE_EV:.4f} eV")

# Self-repulsion of a localized 1s orbital: periodic against isolated.
zeta = 1.0


def shell_potential(r):
    """Potential of the normalized 1s density at radius r."""
    return (1 - np.exp(-2 * zeta * r) * (1 + zeta * r)) / r


isolated = quad(lambda r: 4 * zeta**3 * r**2 * np.exp(-2 * zeta * r)
                * shell_potential(r), 0, 40)[0]
mean_r2 = quad(lambda r: 4 * zeta**3 * r**4 * np.exp(-2 * zeta * r), 0, 40)[0]
print(f"1s orbital, zeta = {zeta:.1f} 1/bohr: isolated self-repulsion = "
      f"{isolated:.6f} hartree")
print(f"  mean r^2 = {mean_r2:.6f} bohr^2")
squares_1s = nonzero_squares(40)
for L in (10.0, 20.0):
    G2 = (2 * np.pi / L)**2 * squares_1s
    density_G = (1 + G2 / (4 * zeta**2))**-2
    periodic = 4 * np.pi / L**3 * np.sum(density_G**2 / G2)
    error = periodic - isolated
    remainder = error - xi_unit / L
    predicted = 2 * np.pi / (3 * L**3) * (2 * mean_r2)
    print(f"  L = {L:.0f} bohr: periodic self-repulsion = "
          f"{periodic:.6f} hartree")
    print(f"    error before correction = {error:.6f} hartree")
    print(f"    error after correction  = {remainder:.6f} hartree")
    print(f"    predicted 1/V remainder = {predicted:.6f} hartree")
    assert abs(remainder - predicted) < 2e-6

# Self-consistent closed-shell HF: four electrons in a periodic model well.
box, points, n_occ = 8.0, 7, 2
well_amplitudes = np.array([3.0, 12.0, 12.0])
indices = np.arange(points) - points // 2
mesh = np.array(np.meshgrid(indices, indices, indices,
                            indexing="ij")).reshape(3, -1).T
positions = mesh * box / points
G_vectors = mesh * 2 * np.pi / box
G_squared = np.sum(G_vectors**2, axis=1)
n_grid = len(positions)
waves = np.exp(1j * positions @ G_vectors.T) / np.sqrt(n_grid)
kinetic = ((waves * (G_squared / 2)) @ waves.conj().T).real
coulomb_G = np.zeros(n_grid)
coulomb_G[G_squared > 0] = 4 * np.pi / G_squared[G_squared > 0]
coulomb = ((waves * coulomb_G) @ waves.conj().T).real * n_grid / box**3
well = -np.cos(2 * np.pi * positions / box) @ well_amplitudes
core = kinetic + np.diag(well)


def hartree_fock(exchange_constant):
    """Return orbital energies, total energy and converged projector."""
    orbitals = eigh(core, subset_by_index=[0, n_occ - 1])[1]
    P = orbitals @ orbitals.T
    for _ in range(250):
        hartree = np.diag(coulomb @ (2 * np.diag(P)))
        exchange = (coulomb + exchange_constant) * P
        fock = core + hartree - exchange
        energies, orbitals = eigh(fock, subset_by_index=[0, n_occ])
        P_new = orbitals[:, :n_occ] @ orbitals[:, :n_occ].T
        change = np.max(np.abs(P_new - P))
        if change < 1e-10:
            return energies, np.sum(P * (core + fock)), P
        P = 0.4 * P + 0.6 * P_new
    raise RuntimeError("Hartree-Fock iteration did not converge")


xi_box = xi_unit / box
plain, total_plain, P_plain = hartree_fock(0.0)
shifted, total_shifted, P_shifted = hartree_fock(-xi_box)
print(f"Model HF: L = {box:.0f} bohr, {2*n_occ} electrons, "
      f"{n_grid} grid points")
print("  well amplitudes x, y, z = "
      + ", ".join(f"{a:.0f}" for a in well_amplitudes) + " hartree")
print(f"  xi = {xi_box:.6f} hartree")
for i, label in enumerate(("occupied 1", "occupied 2", "virtual 1")):
    print(f"  {label}: without {plain[i]:.6f}, with {shifted[i]:.6f}, "
          f"shift {shifted[i] - plain[i] + 0.0:.6f} hartree")
energy_shift = (total_shifted - total_plain) / (2 * n_occ)
print(f"  gap: without {plain[2]-plain[1]:.6f}, "
      f"with {shifted[2]-shifted[1]:.6f} hartree")
print(f"  total-energy shift per electron = {energy_shift:.6f} hartree")
assert plain[2] > plain[1]
assert np.max(np.abs(P_plain - P_shifted)) < 1e-7
assert np.max(np.abs(shifted[:n_occ] - plain[:n_occ] - xi_box)) < 1e-7
assert abs(shifted[n_occ] - plain[n_occ]) < 1e-7
assert abs(energy_shift - xi_box / 2) < 1e-7

print("checks complete")
```

Output:

```
Ewald sum, L*xi for several eta*L (dimensionless):
  eta*L = 1.200000   L*xi = -2.837297479
  eta*L = 1.772454   L*xi = -2.837297479
  eta*L = 3.000000   L*xi = -2.837297479
Shells at eta*L = sqrt(pi); constants add to -3 (dimensionless):
  n^2 count  erfc term/vector  Gauss term/vector  running L*xi
    1     6  0.012188882       0.013755417        -2.8443342
    2    12  0.000277717       0.000297213        -2.8374351
    3     8  0.000008166       0.000008562        -2.8373012
    4     6  0.000000268       0.000000278        -2.8372979
    5    24  0.000000009       0.000000010        -2.8372975
    6    24  0.000000000       0.000000000        -2.8372975
Direct sum over neutral cubes, L = 1 (dimensionless):
  integral of 1/r over unit cube = 2.38007736
  3x3x3 block sum                = -2.3166127
  41x41x41 block sum             = -2.3137140
  81x81x81 block sum             = -2.3137026
  extrapolated sum               = -2.3136987
  mean potential to subtract     = 0.5235988
  resulting L*xi                 = -2.8372975
L = 10 bohr: xi = -0.2837297 hartree = -7.7207 eV
1s orbital, zeta = 1.0 1/bohr: isolated self-repulsion = 0.625000 hartree
  mean r^2 = 3.000000 bohr^2
  L = 10 bohr: periodic self-repulsion = 0.353836 hartree
    error before correction = -0.271164 hartree
    error after correction  = 0.012566 hartree
    predicted 1/V remainder = 0.012566 hartree
  L = 20 bohr: periodic self-repulsion = 0.484706 hartree
    error before correction = -0.140294 hartree
    error after correction  = 0.001571 hartree
    predicted 1/V remainder = 0.001571 hartree
Model HF: L = 8 bohr, 4 electrons, 343 grid points
  well amplitudes x, y, z = 3, 12, 12 hartree
  xi = -0.354662 hartree
  occupied 1: without -22.502052, with -22.856714, shift -0.354662 hartree
  occupied 2: without -21.351673, with -21.706335, shift -0.354662 hartree
  virtual 1: without -20.402542, with -20.402542, shift -0.000000 hartree
  gap: without 0.949131, with 1.303794 hartree
  total-energy shift per electron = -0.177331 hartree
checks complete
```
